Parameter relations of the multi-order-parameter grain model

**Premises and conventions**

A polycrystal is described by order parameters η₁, η₂, …, ηₚ, one for each grain orientation. Inside grain i, ηᵢ = 1 and all others are 0. The free energy is

F = ∫ [ m f + (κ/2) Σᵢ |∇ηᵢ|² ] dV,  (1)

f = Σᵢ (ηᵢ⁴/4 − ηᵢ²/2) + γ Σᵢ﹤ⱼ ηᵢ²ηⱼ² + 1/4, with γ = 3/2.  (2)

The constants m (energy per volume) and κ (energy per length) are positive and the same for all boundaries and directions. The order parameters relax by

∂ηᵢ/∂t = −L δF/δηᵢ,  (3)

with one constant L > 0. No stored energy or other bulk driving force acts.

Three physical quantities are to be reproduced:

• the boundary energy σ, which is the excess free energy per area of a planar boundary;
• the boundary width l, defined by the steepest slope of an order parameter, l = 1/|dηᵢ/dx|max;
• the boundary mobility M, defined by v = MσK, where v is the speed of the boundary towards its centre of curvature and K is the sum of its principal curvatures.

The task is to find m, κ and L from σ, l and M.

**Step 1: reduction to two order parameters**

The variational derivative of (1) is

δF/δηᵢ = m(ηᵢ³ − ηᵢ + 3ηᵢ Σⱼ≠ᵢ ηⱼ²) − κ∇²ηᵢ.  (4)

The factor 3 is 2γ. Every term contains ηᵢ or its Laplacian, so an order parameter that is zero everywhere stays zero under (3). A boundary between grains 1 and 2 can therefore be treated with η₁ and η₂ alone, all others being set to zero.

**Step 2: the potential separates**

Introduce the sum and the difference

s = η₁ + η₂, d = η₁ − η₂.

Then

η₁² + η₂² = (s² + d²)/2,
η₁⁴ + η₂⁴ = (s⁴ + 6s²d² + d⁴)/8,
η₁²η₂² = (s² − d²)²/16.

Inserting these in (2) gives

f = (s⁴ + 6s²d² + d⁴)/32 − (s² + d²)/4 + 3(s⁴ − 2s²d² + d⁴)/32 + 1/4.

The mixed terms are +6s²d²/32 and −6s²d²/32, and they cancel. This is the effect of choosing γ = 3/2. What remains is a sum of two squares:

f = (s² − 1)²/8 + (d² − 1)²/8.  (5)

The gradient term separates as well, because |∇η₁|² + |∇η₂|² = (|∇s|² + |∇d|²)/2. For a planar boundary with normal x, the energy per area is thus

F/A = ∫ [ (κ/4)s′² + (m/8)(s² − 1)² ] dx + ∫ [ (κ/4)d′² + (m/8)(d² − 1)² ] dx,  (6)

where the prime means d/dx and both integrals run from −∞ to ∞.

**Step 3: the profile of least energy**

Let grain 2 fill the side x → −∞ and grain 1 the side x → ∞. Then s → 1 on both sides, while d goes from −1 to 1.

The first integral in (6) cannot be negative. With the stated limits it vanishes if and only if s = 1 everywhere. Hence

η₁ + η₂ = 1  (7)

throughout the boundary of least energy.

For the second integral, put q = √(m/(2κ)) and complete the square:

(κ/4)d′² + (m/8)(1 − d²)² = (κ/4)[d′ − q(1 − d²)]² + (κq/2)(1 − d²)d′.  (8)

The squared coefficient is correct because κq²/4 = m/8. The last term of (8) is a total derivative, so its integral depends on the end values of d alone. The square is never negative, and it vanishes when

d′ = q(1 − d²).  (9)

Separating variables, with d = 0 at x = 0, gives artanh d = qx, or d = tanh(qx). This function has the required limits, so it attains the minimum. With (7),

η₁ = [1 + tanh(qx)]/2, η₂ = [1 − tanh(qx)]/2.  (10)

**Step 4: boundary energy and width**

Both grains have f = 0 in the bulk, so the minimum of F/A is the excess energy σ. From the last term of (8),

σ = (κq/2) ∫ (1 − d²) dd, taken from d = −1 to d = 1.

The integral equals 4/3. Therefore σ = 2κq/3, and with q = √(m/(2κ))

σ = (√2/3) √(mκ).  (11)

The slope of η₁ is η₁′ = (q/2)(1 − tanh²(qx)). It is largest at x = 0, where it equals q/2. The definition of the width then gives l = 2/q, or

l = √(8κ/m).  (12)

The profile can now be written η₁ = [1 + tanh(2x/l)]/2. Its tangent at x = 0 reaches the values 0 and 1 at x = −l/2 and x = l/2. The order parameter itself has the value 0.881 at x = l/2.

**Step 5: inversion for κ and m**

The product of (11) and (12) contains κ alone:

σl = (√2/3)√8 κ = 4κ/3.

The quotient contains m alone:

σ/l = (√2/3)m/√8 = m/6.

Hence

κ = 3σl/4, m = 6σ/l.  (13)

**Step 6: motion of a curved boundary**

Adding and subtracting the two equations (3), with (4), requires these combinations:

η₁³ + η₂³ + 3η₁η₂² + 3η₂η₁² = s³,
η₁³ − η₂³ + 3η₁η₂² − 3η₂η₁² = d³.

The evolution therefore separates too:

∂s/∂t = L[κ∇²s − m(s³ − s)],
∂d/∂t = L[κ∇²d − m(d³ − d)].  (14)

The state s = 1 satisfies the first equation, so (7) is preserved when the boundary is curved and moving.

Consider a grain 1 of radius R(t) inside grain 2, either a cylinder (ν = 1) or a sphere (ν = 2). The sum of principal curvatures is K = ν/R. Assume R ≫ l and let the boundary carry the planar profile,

d = D(ξ), D(ξ) = −tanh(qξ), ξ = r − R(t).

The minus sign places grain 1 on the inside. For this radial function

∂d/∂t = −(dR/dt) D′, ∇²d = D″ + (ν/r)D′,

where the prime now means d/dξ. The planar profile satisfies κD″ = m(D³ − D): differentiating tanh(qξ) twice gives D″ = 2q²(D³ − D), and 2q² = m/κ. These terms cancel in (14), which leaves

−(dR/dt) D′ = Lκ(ν/r) D′.

The factor D′ falls off as exp(−4|ξ|/l), so the balance matters where |ξ| is of order l. There 1/r differs from 1/R by a relative amount of order l/R. To leading order in l/R,

−dR/dt = Lκν/R = LκK.  (15)

The speed towards the centre of curvature is v = −dR/dt. Comparing (15) with v = MσK gives Lκ = Mσ. Inserting κ from (13),

L = Mσ/κ = 4M/(3l).  (16)

**Result**

For γ = 3/2 the parameters of the model are

κ = 3σl/4, m = 6σ/l, L = 4M/(3l).

If l is changed at fixed σ and M, then κ grows in proportion to l, while m and L fall as 1/l. The product Lκ = Mσ keeps its value, so the leading-order law (15) does not depend on the chosen width.

**Numerical illustration: a nanocrystalline nickel film**

Take a model of a nanocrystalline nickel film with boundary width l = 2 nm. The boundary energy is assumed to be σ = 0.9 J/m², and the mobility is assumed to be M = 10⁻¹⁶ m⁴/(J s). The values below are results of this model.

From (13) and (16):

κ = 3σl/4 = 1.35 × 10⁻⁹ J/m
m = 6σ/l = 2.70 × 10⁹ J/m³
L = 4M/(3l) = 6.67 × 10⁻⁸ m³/(J s)

At the centre of a planar boundary s = 1 and d = 0, so (5) gives f = 1/8. The local potential energy density there is m/8 = 3.38 × 10⁸ J/m³.

Now let a cylindrical grain pass through the whole film, surrounded by a single other grain. The order parameters do not vary along the film normal, which agrees with a vanishing normal derivative at both film surfaces. Equation (15) with ν = 1 reads R dR/dt = −Lκ. Integration from radius R₀ to a smaller radius R₁ gives the time

t = (R₀² − R₁²)/(2Lκ) = (R₀² − R₁²)/(2Mσ).

For R₀ = 40 nm and R₁ = 30 nm, the largest value of l/R on the way is 0.0667, and the grain shrinks between these radii in

t = 3.89 s.